\section*{Scale Length of a Tri-Gate Fin Compared with a Double Gate}

\section*{Problem}

A semiconductor fin carries current along $z$. Its cross-section is $-W/2<x<W/2$, $0<y<H$, with $H=W$. A metal gate covers both sides and the top, and the gate insulator is so thin that its potential drop can be neglected. At the base, $y=0$, the normal component of the electric field is zero. The transistor is in subthreshold: mobile charge is negligible, and the dopants are fully depleted and fixed. The permittivity is uniform and isotropic.

\begin{enumerate}
\item Find the scale length $\lambda$, defined by the slowest decay $e^{-s/\lambda}$ of the drain's influence with distance $s$ from the drain.
\item Compare it with that of a double gate of the same width $W$, gated on its two sides, with no normal field at its top or base.
\item For $W=H=200$ nm and gate length $L=500$ nm, find how strongly the drain voltage moves the potential at mid-channel in each structure.
\end{enumerate}

Some authors write the decay as $e^{-\pi s/\Lambda}$. Then $\Lambda=\pi\lambda$, and ratios of scale lengths are unchanged.

\section*{Hints}

\begin{enumerate}
\item Subtract the potentials for two drain voltages, with gate and source voltages held fixed. What happens to the dopant charge?
\item Separate variables. The decay rate along the channel is set by how fast the potential must vary across the fin.
\item The base and the top impose different conditions. Sketch the slowest function of $y$ that is flat at one end and zero at the other.
\item Check the vertical mode by reflecting the fin in its base plane.
\item For part 3, a decay length is not enough. You also need the amplitude with which the drain excites each mode.
\end{enumerate}

\section*{Full solution}

\subsection*{The equation for the drain's influence}

Let $\phi_1$ and $\phi_2$ be the potentials for two drain voltages. Both obey Poisson's equation with the same fixed charge density $\rho$:
\begin{equation}
\nabla^2\phi_1=-\frac{\rho}{\varepsilon_s},\qquad
\nabla^2\phi_2=-\frac{\rho}{\varepsilon_s}.
\end{equation}
Define $u=(\phi_2-\phi_1)/(V_{D2}-V_{D1})$, the change of potential per unit change of drain voltage. The charge cancels in the difference, so
\begin{equation}
\nabla^2u=0.
\end{equation}
The gate voltage has not changed, hence $u=0$ at the sides and top. At the base $\partial u/\partial y=0$. Doping therefore affects the potential itself but not the scale length, as long as the fin stays depleted.

\subsection*{Separation of variables}

Put $u=X(x)Y(y)Z(s)$ and divide Laplace's equation by $XYZ$:
\begin{equation}
\frac{X''}{X}+\frac{Y''}{Y}+\frac{Z''}{Z}=0.
\end{equation}
Each term depends on a different variable, so each is constant. With $X''=-k_x^2X$ and $Y''=-k_y^2Y$,
\begin{equation}
Z''=k^2Z,\qquad k^2=k_x^2+k_y^2 .
\end{equation}
Far from the source end, the solution that decays away from the drain is $e^{-ks}$. The scale length is $1/k$ for the smallest allowed $k$.

\emph{Across the width.} Write $X=A\cos k_xx+B\sin k_xx$. The conditions $X(\pm W/2)=0$, added and subtracted, give
\begin{equation}
A\cos\frac{k_xW}{2}=0,\qquad B\sin\frac{k_xW}{2}=0 .
\end{equation}
The nonzero solutions have $k_x=m\pi/W$, $m=1,2,\ldots$. The smallest value is $\pi/W$, with $X=\cos(\pi x/W)$.

\emph{Over the height.} Write $Y=C\cos k_yy+D\sin k_yy$. At the base $Y'(0)=k_yD=0$, so $D=0$. At the top $C\cos k_yH=0$, which gives
\begin{equation}
k_y=\left(n+\tfrac12\right)\frac{\pi}{H},\qquad n=0,1,2,\ldots
\end{equation}
The value $k_y=0$ is excluded, because a nonzero constant cannot vanish at the top gate. The smallest value is $\pi/(2H)$: a quarter wavelength fits into the height, while half a wavelength fits into the width.

Reflection in the base plane confirms this. The function $\cos(\pi y/2H)$ is even in $y$ and vanishes at $y=\pm H$. The tri-gate fin is thus the upper half of a fin of height $2H$ gated on all four sides, whose lowest mode has $k_y=\pi/(2H)$.

Combining the two lowest values,
\begin{equation}
\frac1{\lambda^2}=\left(\frac{\pi}{W}\right)^2+\left(\frac{\pi}{2H}\right)^2 .
\label{general}
\end{equation}
For $H=W$,
\begin{equation}
\frac1{\lambda_{\rm TG}^2}
=\frac{\pi^2}{W^2}\left(1+\frac14\right)
=\frac{5\pi^2}{4W^2},
\qquad
\lambda_{\rm TG}=\frac{2W}{\pi\sqrt5}=0.285\,W .
\end{equation}

\subsection*{The double gate}

The side conditions are the same, so $k_x=\pi/W$. Now $Y'=0$ at both top and base. A constant $Y$ satisfies both conditions, so $k_y=0$ and
\begin{equation}
\lambda_{\rm DG}=\frac W\pi=0.318\,W,
\qquad
\frac{\lambda_{\rm TG}}{\lambda_{\rm DG}}=\frac2{\sqrt5}=0.894 .
\end{equation}
At equal width, the top gate shortens the scale length by 10.6\,\% relative to the double gate. It forces the potential to vary with height as well as width, and this larger transverse curvature must be balanced by faster variation along the channel.

For $W=200$ nm,
\begin{equation}
\lambda_{\rm TG}=0.2847\times200=56.9\ {\rm nm},\qquad
\lambda_{\rm DG}=0.3183\times200=63.7\ {\rm nm}.
\end{equation}
A numerical eigenvalue solution of the cross-section gives 56.95 and 63.68 nm. A separate three-dimensional solution of Laplace's equation, which assumes no transverse mode, gives 57.3 and 63.8 nm on a 10 nm grid.

\subsection*{From scale length to drain response}

Model the drain end as a face with $u=1$ and the source end as a face with $u=0$. For one mode,
\begin{equation}
Z(s)=\frac{\sinh k(L-s)}{\sinh kL}.
\end{equation}
At $s=L/2$, the identity $\sinh kL=2\sinh(kL/2)\cosh(kL/2)$ gives
\begin{equation}
Z(L/2)=\frac1{2\cosh(kL/2)}\simeq e^{-kL/2}\quad(kL\gg1).
\end{equation}

The amplitude follows from expanding the uniform drain potential in the transverse modes. Multiply by the lowest mode, integrate, and divide by the integral of its square, which is $W/2$ in $x$ and $H/2$ in $y$:
\begin{align}
a_x&=\frac2W\int_{-W/2}^{W/2}\cos\frac{\pi x}{W}\,dx
=\frac2W\,\frac{2W}{\pi}=\frac4\pi,\\
a_y&=\frac2H\int_0^H\cos\frac{\pi y}{2H}\,dy
=\frac2H\,\frac{2H}{\pi}=\frac4\pi .
\end{align}
The double gate needs no expansion in $y$, so its vertical factor is 1. At the base centre, $x=y=0$, where the lowest tri-gate mode is largest,
\begin{align}
u_{\rm TG}&\simeq\left(\frac4\pi\right)^2e^{-L/(2\lambda_{\rm TG})}
=1.621\times0.01239=0.0201,\\
u_{\rm DG}&\simeq\frac4\pi\,e^{-L/(2\lambda_{\rm DG})}
=1.273\times0.01970=0.0251 .
\end{align}
These are 20.1 and 25.1 mV per volt of drain voltage. The exponents are $250/56.94=4.39$ and $250/63.66=3.93$.

The next tri-gate mode has $k_y=3\pi/(2H)$ and a decay length of 35.3 nm. Its vertical amplitude is
\begin{equation}
\frac2H\int_0^H\cos\frac{3\pi y}{2H}\,dy
=\frac{4}{3\pi}\sin\frac{3\pi}{2}=-\frac4{3\pi},
\end{equation}
so it reduces the response at the base centre. The full mode sum gives 19.6 mV/V for the tri-gate and 25.1 mV/V for the double gate, a ratio of 0.78.

The exponential factors alone have the ratio 0.63. The tri-gate decays faster but starts with a larger lowest-mode amplitude at the base centre, which offsets part of the gain. Likewise, equal attenuation $L/\lambda$ permits the tri-gate length $500\times0.8944=447$ nm, but equal attenuation is not equal response. Equating the two leading responses gives
\begin{equation}
\frac4\pi e^{-L_{\rm TG}/(2\lambda_{\rm TG})}
=e^{-L_{\rm DG}/(2\lambda_{\rm DG})}
\end{equation}
and hence
\begin{equation}
L_{\rm TG}=\frac{\lambda_{\rm TG}}{\lambda_{\rm DG}}L_{\rm DG}
+2\lambda_{\rm TG}\ln\frac4\pi .
\end{equation}
The last term is positive, so the permitted shortening is smaller than the ratio of scale lengths suggests. These responses measure drain-induced barrier lowering only if the top of the barrier lies near the chosen point.

\subsection*{Beside a real device}

As an example, take a lateral $\beta$-Ga$_2$O$_3$ fin transistor with the dimensions of part 3. The zero-field base and the neglect of the gate insulator are both open to doubt. Consider a film on SiO$_2$ above a grounded substrate, with a 10 nm Al$_2$O$_3$ gate insulator, a 400 nm fin pitch and gate metal on the oxide between fins. Rough relative permittivities are 10 for the fin, 8 for the gate insulator and 3.9 for SiO$_2$. The gate insulator alone raises the tri-gate response from 19.6 to about 30 mV/V. Adding the buried oxide gives about 23 mV/V for a thickness of 100 nm and 43 mV/V for 300 nm. These values refer to the base centre at mid-channel. With 100 nm of oxide the largest response in the fin, about 24 mV/V, lies some 35 to 40 nm above the base. The estimates assume a drain-face potential of one in the fin, one half in the gate insulator, and a linear fall through the buried oxide. The last assumption matters greatly for the thicker oxide: with zero potential on the oxide part of the drain face, the response for 300 nm would be about 24 mV/V instead of 43 mV/V. With 300 nm of oxide the slowest mode has a decay length of 100 nm, not 57 nm. A uniform layer of thickness $d$ between grounded plates would give $d/\pi$, about 95 nm, which suggests that this mode lies mainly in the buried oxide. The ideal scale length then no longer describes the far decay. A fin etched into a Ga$_2$O$_3$ substrate has no low-permittivity layer beneath it, and the zero-field base is not justified there either.

\subsection*{Other limits of the model}

\emph{Mobile charge.} Take a uniform electron density $n$, potential changes small compared with $k_BT/q$, and an electron quasi-Fermi level that does not move with the drain voltage. Linear screening then gives $\nabla^2u=u/L_D^2$, with $L_D^2=\varepsilon_sk_BT/(q^2n)$. Separation then yields
\begin{equation}
\frac1{\lambda'^2}=\frac1{\lambda^2}+\frac1{L_D^2}.
\end{equation}
At 300 K, a density of about $9\times10^{13}\ {\rm cm^{-3}}$ shortens the tri-gate length by 1\,\%; since the exponent $L/(2\lambda)$ is 4.4, this lowers the mid-channel response by about 4\,\%. This is far below the assumed doping of $10^{17}\ {\rm cm^{-3}}$, so the result belongs to a well-depleted channel. If the quasi-Fermi level does move, by a fraction $v$ of the change in drain voltage, the equation becomes $\nabla^2u=(u-v)/L_D^2$. The added source term can change the mid-channel response far more, even when the decay length hardly changes: at this density, a $v$ falling linearly from drain to source raises the response by about 65\,\%. Depleting the ideal tri-gate fin at that doping requires a potential difference of about 0.82 V between the base centre and the gated faces.

\emph{Anisotropy.} If the axial permittivity is $r$ times the transverse one, Laplace's equation becomes $rZ''=k^2Z$, and $\lambda$ is multiplied by $\sqrt r$. A rough $r=1.2$ changes 56.9 nm to 62.4 nm.

\emph{Breakdown.} If a drain-to-gate voltage of 3 V fell entirely across the 10 nm insulator, the field there would be 3 MV/cm. Continuity of normal displacement would then give $3\times8/10=2.4$ MV/cm in the adjacent semiconductor, against a rough breakdown field of 8 MV/cm for Ga$_2$O$_3$. Such a field requires a heavily doped drain beside the gate. Part of the voltage then falls in the semiconductor, which lowers both values. This estimate omits field concentration at corners and does not establish a safe voltage.

\section*{Variation 1: a different fin height}

\emph{Keep $W$ fixed and change $H$. When does the top gate matter?}

Dividing $\lambda_{\rm DG}=W/\pi$ into the square root of the inverse of Eq.~(\ref{general}) gives
\begin{equation}
\frac{\lambda}{\lambda_{\rm DG}}
=\left[1+\left(\frac{W}{2H}\right)^2\right]^{-1/2}.
\end{equation}
For $H=2W=400$ nm, the bracket is $1+1/16$ and $\lambda=61.8$ nm, already close to the double-gate value of 63.7 nm.

For $H\gg W$, the scale length tends to $W/\pi$: the top gate is too far from most of the fin to affect the decay. In this limit the low vertical modes, those with $k_y\ll\pi/W$, have nearly equal decay lengths, so the lowest one alone no longer gives the response at the base. For $H\ll W$,
\begin{equation}
\lambda\simeq\frac{2H}{\pi},
\end{equation}
and the top gate controls the decay. Reducing the height then shortens $\lambda$, while reducing the width has little effect until $W$ becomes comparable with $H$.

\section*{Variation 2: a thin gate insulator}

\emph{Give the gate insulator a thickness $t$ and permittivity $\varepsilon_i$. How do the two scale lengths change?}

Start with the double gate. The axial factor is common to both materials, so $X''=-k^2X$ holds in each. Take $X=A\cos kx$ in the fin and $X=B\sin[k(W/2+t-x)]$ in the right-hand insulator, which vanishes at the gate. Continuity of potential and of normal displacement at $x=W/2$ gives
\begin{align}
A\cos\frac{kW}{2}&=B\sin kt,\\
\varepsilon_sA\sin\frac{kW}{2}&=\varepsilon_iB\cos kt .
\end{align}
Dividing the second equation by the first,
\begin{equation}
\varepsilon_s\tan\frac{kW}{2}=\varepsilon_i\cot kt .
\end{equation}
For small $t$, set $kW/2=\pi/2-\delta$. Then $\tan(kW/2)=\cot\delta\simeq1/\delta$ and $\cot kt\simeq1/(kt)$, so $\delta\simeq k\ell$ with $\ell=\varepsilon_st/\varepsilon_i$. Therefore
\begin{equation}
k(W+2\ell)\simeq\pi,\qquad
\lambda_{\rm DG}\simeq\frac{W+2\ell}{\pi}.
\end{equation}
To first order, each insulated face behaves as if the gate were a distance $\ell$ outside the fin. Here $\ell=10\times10/8=12.5$ nm, so the effective width is 225 nm and $\lambda_{\rm DG}\simeq71.6$ nm. The numerical solution gives the same value to this precision.

For the tri-gate, the width grows by $2\ell$ but the height by only $\ell$, since the base has no gate:
\begin{equation}
\frac1{\lambda_{\rm TG}^2}\simeq
\left(\frac{\pi}{W+2\ell}\right)^2+
\left(\frac{\pi}{2(H+\ell)}\right)^2 .
\end{equation}
With 225 and 212.5 nm this gives 63.3 nm, in agreement with the numerical solution including the insulator corners. The ratio of scale lengths becomes 0.884, slightly below 0.894, because the effective height is now less than the effective width. The insulator lengthens both scale lengths by more than a tenth but changes their ratio by only about one per cent.

\section*{Calculated quantities}
\begin{verbatim}
Fin width and height: 200 nm
Gate length: 500 nm
Tri-gate lambda/W: 0.2847
Double-gate lambda/W: 0.3183
Tri-gate scale length: 56.94 nm
Double-gate scale length: 63.66 nm
Scale-length ratio tri/double: 0.8944
Scale-length reduction: 10.56 %
Tri-gate, eigenvalue solution: 56.95 nm
Double gate, eigenvalue solution: 63.68 nm
Tri-gate, 3D field solution: 57.32 nm
Double gate, 3D field solution: 63.79 nm
Second tri-gate mode: 35.31 nm
Tri-gate length if H=2W: 61.76 nm
Surrounded fin W by 2H, numeric: 56.95 nm
Attenuation exponent L/(2 lambda), tri: 4.391
Attenuation exponent, double: 3.927
Exponential factor, tri: 0.01239
Exponential factor, double: 0.01970
Exponential-factor ratio tri/double: 0.629
Tri gate length matching double: 447.2 nm
Leading face amplitude, tri: 1.621
Leading face amplitude, double: 1.273
Leading-mode response, tri: 20.09 mV/V
Leading-mode response, double: 25.08 mV/V
Full response, tri: 19.64 mV/V
Full response, double: 25.07 mV/V
Full-response ratio tri/double: 0.783
Rough permittivities fin, insulator, buried oxide: 10.0, 8.0, 3.9
Gate insulator thickness: 10 nm
Tri-gate length with insulator: 63.28 nm
Double-gate length with insulator: 71.59 nm
Ratio with insulator: 0.8838
Tri response with insulator: 30.1 mV/V
Fin pitch: 400 nm
Buried oxide 100 nm, slowest mode: 61.0 nm
  response, 5 nm grid: 23.4 mV/V
  response, 2.5 nm grid: 23.3 mV/V
Buried oxide 300 nm, slowest mode: 100.0 nm
  response, 5 nm grid: 43.2 mV/V
  response, 2.5 nm grid: 43.3 mV/V
Axial/transverse permittivity: 1.20
Tri length with this anisotropy: 62.38 nm
Temperature: 300 K
Mobile density for 1% shorter length: 8.95e+13 cm^-3
Fin doping: 1.0e+17 cm^-3
Depletion potential, tri: 0.824 V
Depletion potential, double: 0.905 V
Drain-to-gate voltage: 3.0 V
Estimated fin field at drain edge: 2.40 MV/cm
Rough Ga2O3 breakdown field: 8 MV/cm
\end{verbatim}
